# Grain size held by segregation in a nanocrystalline wiring-metal film

## Problem

A nanocrystalline film of a wiring metal A contains a solute B and is annealed. B prefers grain-boundary sites. Enough of it there can bring the boundary free energy $\gamma$ to zero, and the free energy then has a minimum at a finite grain size.

**Data.** The film is a model system. The conditions are given; the material parameters are assumed round values.

| Quantity | Symbol | Value | Status |
|---|---|---|---|
| anneal temperature | $T$ | 673 K | given |
| overall atomic fraction of B | $x_0$ | 0.04 | given |
| boundary free energy of pure A | $\gamma_0$ | 0.8 J/m² | assumed |
| boundary sites per boundary area | $\Gamma_s$ | 20 nm⁻² | assumed |
| segregation energy | $E$ | 0.6 eV | assumed |
| volume per atom | $\Omega$ | 0.012 nm³ | assumed |

**Find**

1. the boundary free energy as a function of the solute fraction $x_g$ in the grains;
2. the value $x_g=x^*$ at which $\gamma=0$;
3. the grain size $d^*$ at which this happens, by the full formula and in the limit of saturated boundaries;
4. the sign of $\gamma$ at grain sizes of 10 nm and 40 nm, and whether $d^*$ is a minimum of the free energy;
5. $d^*$ at 773 K and 873 K, and the temperature at which the minimum is lost;
6. the free energy per atom at $d^*$, relative to a boundary-free crystal of the same composition;
7. the outcome for a lean film with $x_0$ = 0.002.

**Conventions**

- $E>0$ is the energy released when a B atom in a grain and an A atom in a boundary change places.
- $\gamma=(\partial G/\partial A)_{T,p,N_A,N_B}$, with $A$ the total boundary area.
- Grain size $d$ is defined by the boundary area per volume, $3/d$. For equal spheres of diameter $d$ this is the surface per volume $6/d$, halved because two grains share each boundary.

**Premises**

- A and B mix ideally on the grain sites and, separately, on the boundary sites. All boundary sites are alike.
- $\gamma_0$, $\Gamma_s$, $E$ and $\Omega$ depend on neither temperature nor composition. Every atom takes the volume $\Omega$.
- Solute is at equilibrium between grains and boundaries.
- No second phase forms. The film surfaces neither take up nor supply solute.
- Triple lines carry no free energy of their own.

## Solution

### 1. Boundary free energy

**Occupation.** Let $x_b$ be the fraction of boundary sites held by B. At equilibrium, exchanging a B atom in a grain for an A atom in a boundary leaves $G$ unchanged:

$$-E+kT\ln\frac{x_b}{1-x_b}=kT\ln\frac{x_g}{1-x_g}.$$

With $K=e^{E/kT}$ this is the McLean isotherm,

$$x_b=\frac{Kx_g}{1+(K-1)x_g}.$$

**Excess.** Compare a piece of film containing a boundary with a piece of grain that has the same total number of atoms. Per boundary area, the first holds more B by

$$\Gamma=\Gamma_s(x_b-x_g)=\Gamma_s\,\frac{(K-1)\,x_g(1-x_g)}{1+(K-1)x_g},$$

and less A by the same amount.

**Gibbs adsorption.** At constant $T$ and $p$, $d\gamma=-\Gamma_A\,d\mu_A-\Gamma_B\,d\mu_B$. Here $\Gamma_B=-\Gamma_A=\Gamma$, so

$$d\gamma=-\Gamma\,d(\mu_B-\mu_A).$$

Ideal mixing in the grains gives $\mu_B-\mu_A=\text{const}+kT\ln[x_g/(1-x_g)]$, hence

$$d(\mu_B-\mu_A)=\frac{kT\,dx_g}{x_g(1-x_g)},\qquad
d\gamma=-\Gamma_s kT\,\frac{(K-1)\,dx_g}{1+(K-1)x_g}.$$

Integrate from pure A, where $\gamma=\gamma_0$:

$$\boxed{\gamma=\gamma_0-\Gamma_s kT\ln\left[1+(K-1)x_g\right]}$$

**Saturated limit.** The bracket equals $Kx_g\,[1+(1-x_g)/(Kx_g)]$. For $Kx_g\gg1$ the inner bracket tends to 1, $x_b$ tends to 1, and

$$\gamma\to\gamma_0-\Gamma_s\,(E+kT\ln x_g).$$

### 2. Grain composition at zero boundary free energy

Define the boundary free energy per boundary site, $w=\gamma_0/\Gamma_s$. Setting $\gamma=0$ gives

$$x^*=\frac{e^{w/kT}-1}{e^{E/kT}-1},$$

and in the saturated limit

$$x^*_{\rm sat}=e^{(w-E)/kT}.$$

Both are below 1 when $w<E$.

**Numbers**

- $w$ = (0.8 J/m²)/(20 nm⁻²) = 4.00 × 10⁻²⁰ J = 0.250 eV, which is below $E$.
- $kT$ = 0.0580 eV.
- $w/kT$ = 4.30, so $e^{w/kT}$ = 74.1.
- $E/kT$ = 10.3, so $K$ = 3.11 × 10⁴.
- $x^*$ = 0.00235.
- $x^*_{\rm sat}$ = 0.00238.

The boundary occupation at this point is $x_b^*$ = 0.987. The grains are left with less solute than the overall fraction $x_0$.

### 3. Grain size from the solute balance

A film of $N$ atoms has volume $N\Omega$ and boundary area $A=3N\Omega/d$. The fraction of all atoms that sit on boundary sites is

$$f=\frac{\Gamma_sA}{N}=\frac{3\Gamma_s\Omega}{d}.$$

Counting B atoms,

$$x_0=(1-f)\,x_g+f\,x_b=x_g+\frac{3\Gamma_s\Omega}{d}\,(x_b-x_g).$$

At $\gamma=0$ the isotherm gives

$$1-x_b^*=\frac{1-x^*}{1+(K-1)x^*}=(1-x^*)\,e^{-w/kT},$$

so that $x_b^*-x^*=(1-x^*)(1-e^{-w/kT})$. Insert this in the balance and solve for $d$:

$$\boxed{d^*=\frac{3\Gamma_s\Omega\,(1-x^*)\left(1-e^{-w/kT}\right)}{x_0-x^*}}$$

A solution with $0<f<1$ requires $x^*<x_0<x_b^*$. The present film meets both conditions.

**Saturated limit.** With $x^*\ll1$ and $e^{-w/kT}\ll1$,

$$\boxed{d^*_{\rm sat}=\frac{3\Gamma_s\Omega}{x_0-\exp\left[(\gamma_0/\Gamma_s-E)/kT\right]}}$$

**Numbers**

- $3\Gamma_s\Omega$ = 3 × (20 nm⁻²) × (0.012 nm³) = 0.720 nm.
- $x_0-x^*$ = 0.0377.
- $(1-x^*)(1-e^{-w/kT})$ = 0.984.
- Full formula: $d^*$ = 18.8 nm.
- Saturated limit: $d^*_{\rm sat}$ = 19.1 nm.
- Fraction of atoms on boundary sites: $f^*$ = 0.0383.

The saturated limit gives the larger size for two reasons. It replaces the factor $(1-x^*)(1-e^{-w/kT})<1$ by 1. It also overestimates the solute left in the grains: for $w<E$, $x^*_{\rm sat}>x^*$, which makes the denominator smaller.

### 4. Minimum or maximum?

**Slope of the free energy.** In a closed film $dG=\gamma\,dA$, so $\gamma=0$ marks a stationary point. Its kind follows from how $\gamma$ changes with $f$, which is proportional to $A$.

Differentiate the solute balance at fixed $x_0$:

$$\frac{dx_g}{df}=-\frac{x_b-x_g}{(1-f)+f\,dx_b/dx_g},\qquad
\frac{dx_b}{dx_g}=\frac{K}{[1+(K-1)x_g]^2}>0.$$

Since $x_b>x_g$, adding boundary area drains the grains: $dx_g/df<0$. By the result of step 1, $\gamma$ falls as $x_g$ rises. Therefore $d\gamma/df>0$ and $d^2G/dA^2>0$: **$d^*$ is a minimum of $G$**. Because $\gamma$ is monotonic in $f$, there is no other stationary point.

**Two trial sizes.** With $x_b$ from the isotherm, the balance becomes a quadratic in $x_g$:

$$a\,x_g^2+b\,x_g-x_0=0,\qquad a=(K-1)(1-f),\qquad b=1+(K-1)(f-x_0).$$

Its positive root is

$$x_g=\frac{2x_0}{b+\sqrt{b^2+4a\,x_0}}.$$

The prefactor in $\gamma$ is $\Gamma_skT$ = 0.186 J/m².

| $d$ (nm) | $f$ | $x_g$ | $\gamma$ (J/m²) |
|---|---|---|---|
| 10 | 0.0720 | 4.01 × 10⁻⁵ | 0.650 |
| 40 | 0.0180 | 0.0224 | −0.417 |

- At 10 nm there are more boundary sites than solute atoms ($f>x_0$). The boundaries are not saturated, $\gamma>0$, and coarsening lowers $G$.
- At 40 nm the surplus solute stays in the grains. Then $\gamma<0$, and more boundary area would lower $G$.

Both signs point towards $d^*$.

### 5. Temperature

**Direction of the change.** Put $\beta=1/kT$ and $h(y)=y/(1-e^{-y})$. Then

$$\frac{d\ln x^*}{d\beta}=\frac{h(\beta w)-h(\beta E)}{\beta}.$$

The function $h$ increases for $y>0$, because $h'$ has the sign of $e^y-1-y$. With $w<E$ the right side is negative, so $x^*$ rises with temperature. Heating leaves more solute in the grains and less for the boundaries.

**Repeat steps 2 and 3** with $x_0$ = 0.04:

| $T$ (K) | $x^*$ | $d^*$ (nm) | $d^*_{\rm sat}$ (nm) |
|---|---|---|---|
| 673 | 0.00235 | 18.8 | 19.1 |
| 773 | 0.00508 | 20.0 | 20.7 |
| 873 | 0.00915 | 22.3 | 23.6 |

The stationary grain size grows along the table.

**Loss of the minimum.** As $x^*$ approaches $x_0$ from below, the denominator of $d^*$ goes to zero and $d^*$ diverges. The limiting temperature $T_c$ obeys

$$\frac{e^{w/kT_c}-1}{e^{E/kT_c}-1}=x_0.$$

A numerical solution gives $T_c$ = 1308 K. In the saturated limit the condition can be solved by hand:

$$T_{c,\rm sat}=\frac{E-w}{k\ln(1/x_0)},$$

which gives 1263 K. This value is the lower of the two, since $x^*_{\rm sat}>x^*$ reaches $x_0$ first. Both temperatures belong to the model with its assumed parameters.

### 6. Free energy at the minimum

In general $G=\gamma A+N_A\mu_A+N_B\mu_B$. At the minimum the first term vanishes, and the chemical potentials are those of grains with composition $x^*$. In a boundary-free crystal they are those at $x_0$. With $\mu_A=\mu_A^0+kT\ln(1-x_g)$ and $\mu_B=\mu_B^0+kT\ln x_g$, the difference per atom is

$$\Delta g=kT\left[(1-x_0)\ln\frac{1-x^*}{1-x_0}+x_0\ln\frac{x^*}{x_0}\right].$$

**Numbers at 673 K**

- First term in the bracket: 0.0369.
- Second term: −0.113.
- $\Delta g$ = (58.0 meV) × (−0.0765) = −4.44 meV per atom.

The same value follows from the work of forming the boundaries,

$$\Delta g=\int_0^{f^*}\frac{\gamma}{\Gamma_s}\,df,$$

with $x_g(f)$ from the quadratic of step 4. The negative sign places the nanocrystalline film below the boundary-free solid solution. A state with a second phase is excluded by premise, so this comparison does not rank it.

### 7. Lean film

For $x_0$ = 0.002 at 673 K, the overall fraction lies below $x^*$ = 0.00235. The balance with $x_b>x_g$ gives $x_g\le x_0$ at every grain size, hence

$$\gamma\ge\gamma_0-\Gamma_skT\ln\left[1+(K-1)x_0\right].$$

The right side is 0.0293 J/m², which is positive. Coarsening therefore lowers $G$ at every $d$: segregation reduces the driving force but sets no finite equilibrium grain size.

## Results

- Zero boundary free energy at 673 K: $x^*$ = 0.00235 in the grains, $x_b^*$ = 0.987 in the boundaries.
- Equilibrium grain size: $d^*$ = 18.8 nm; saturated limit 19.1 nm.
- Conditions for the minimum: $\gamma_0/\Gamma_s<E$ and $x^*<x_0<x_b^*$, under the premises listed.
- Free energy relative to the boundary-free solid solution: −4.44 meV per atom.